# Bond-order expansion for d bands and the hcp-fcc energy difference: verification in Python

```python
"""
Result under test: the analytic bond-order expansion in Chebyshev polynomials
of the second kind, for canonical d bands, and its hcp-fcc energy difference.
With x = (E - mid)/half and s_n = orbital average of <i|U_n(h)|i>,
    Omega_M(mu) = 10 half sum_{n<=M} s_n g_n(x),
    E_M(N) = max over mu of [Omega_M(mu) + mu N].
g_n is the integral of (y-x) (2/pi) sqrt(1-y^2) U_n(y) over -1 < y < x.
Omega: grand potential per atom, N: d electrons per atom (both spins),
M: highest moment kept. A difference of two Omega_M at equal mu has at most
M-2 interior sign changes. Moments come from real-space clusters; reference
energies come from diagonalization in k space. Energies in eV, lengths in
angstrom.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import bsr_matrix
from scipy.spatial import cKDTree
from scipy.special import eval_chebyu, eval_gegenbauer

T = 0.15            # hopping unit: dd-sigma = -6T, dd-pi = 4T, dd-delta = -T
BOND = 2.70         # nearest-neighbour distance
HOPS = 16           # cluster radius in hops
ORDER = 2 * HOPS    # highest moment available
IDEAL = np.sqrt(8 / 3)

# d orbitals as normalized symmetric traceless tensors
Q = np.zeros((5, 3, 3))
for orbital, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    Q[orbital, i, j] = Q[orbital, j, i] = 1 / np.sqrt(2)
Q[3] = np.diag([1, -1, 0]) / np.sqrt(2)
Q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)


def hopping(vectors):
    """Canonical d-d blocks for an array of bond vectors."""
    length = np.linalg.norm(vectors, axis=1)
    unit = vectors / length[:, None]
    qn = np.einsum('aij,nj->nai', Q, unit)
    nqn = np.einsum('nai,ni->na', qn, unit)
    block = 10 * np.matmul(qn, qn.transpose(0, 2, 1))
    block -= 17.5 * nqn[:, :, None] * nqn[:, None, :]
    block -= np.eye(5)
    return T * ((BOND / length) ** 5)[:, None, None] * block


def stretch(eta):
    """Volume-conserving axial strain factors along x, y, z."""
    return np.exp(eta * np.array([-0.5, -0.5, 1.0]))


FCC = (BOND / np.sqrt(2) * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]]),
       np.zeros((1, 3)))
HCP = (BOND * np.array([[1, 0, 0], [-0.5, np.sqrt(0.75), 0], [0, 0, IDEAL]]),
       BOND * np.array([[0, 0, 0], [0, 1 / np.sqrt(3), IDEAL / 2]]))


def lattice_points(cell, radius):
    n = int(radius / (0.8 * BOND)) + 2
    axis = np.arange(-n, n + 1)
    grid = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'), -1)
    return grid.reshape(-1, 3) @ cell


def cluster_hamiltonian(crystal, hops, eta=0.0):
    """Sparse first-shell Hamiltonian; the central atom has index 0."""
    cell, basis = crystal
    radius = (hops + 0.05) * BOND
    points = lattice_points(cell, radius)
    atoms = np.concatenate([points + b for b in basis])
    distance = np.linalg.norm(atoms, axis=1)
    keep = distance < radius
    atoms = atoms[keep][np.argsort(distance[keep], kind='stable')]
    pairs = cKDTree(atoms).query_pairs(1.2 * BOND, output_type='ndarray')
    row = np.concatenate([pairs[:, 0], pairs[:, 1]])
    col = np.concatenate([pairs[:, 1], pairs[:, 0]])
    order = np.lexsort((col, row))
    row, col = row[order], col[order]
    blocks = hopping((atoms[col] - atoms[row]) * stretch(eta))
    counts = np.bincount(row, minlength=len(atoms))
    pointer = np.concatenate([[0], np.cumsum(counts)])
    size = 5 * len(atoms)
    return bsr_matrix((blocks, col, pointer), shape=(size, size))


def central_orbitals(size):
    start = np.zeros((size, 5))
    start[:5] = np.eye(5)
    return start


def cluster_moments(ham, mid, half, hops):
    """Chebyshev moments s_0 .. s_(2 hops) of the central atom."""
    current = central_orbitals(ham.shape[0])
    previous = np.zeros_like(current)
    moments = np.zeros(2 * hops + 1)
    moments[0] = 1.0
    square_old, cross_old = 5.0, 0.0
    for n in range(1, hops + 1):
        following = 2 * (ham @ current - mid * current) / half - previous
        previous, current = current, following
        square, cross = np.sum(current ** 2), np.sum(current * previous)
        moments[2 * n - 1] = (cross - cross_old) / 5
        moments[2 * n] = (square - square_old) / 5
        square_old, cross_old = square, cross
    return moments


def band_energies(crystal, mesh, cutoff=1.2, eta=0.0):
    """Sorted eigenvalues on a shifted k mesh, halved by time reversal."""
    cell, basis = crystal
    axes = [(np.arange(n) + 0.5) / n for n in mesh]
    axes[0] = axes[0][:mesh[0] // 2]
    frac = np.stack(np.meshgrid(*axes, indexing='ij'), -1).reshape(-1, 3)
    k = 2 * np.pi * frac @ np.linalg.inv(cell).T
    size = 5 * len(basis)
    ham = np.zeros((len(k), size, size), complex)
    points = lattice_points(cell, (cutoff + 2) * BOND)
    for a, b in itertools.product(range(len(basis)), repeat=2):
        d = points + basis[b] - basis[a]
        r = np.linalg.norm(d, axis=1)
        d = d[(r > 0.1 * BOND) & (r < cutoff * BOND)]
        blocks = hopping(d * stretch(eta)).reshape(-1, 25)
        value = np.exp(1j * (k @ d.T)) @ blocks
        ham[:, 5*a:5*a+5, 5*b:5*b+5] = value.reshape(-1, 5, 5)
    return np.sort(np.linalg.eigvalsh(ham).ravel())


def band_moments(energies, mid, half, order):
    x = (energies - mid) / half
    previous, current = np.zeros_like(x), np.ones_like(x)
    result = []
    for _ in range(order + 1):
        result.append(current.mean())
        previous, current = current, 2 * x * current - previous
    return np.array(result)


def filling_response(n, theta):
    if n < 0:
        return np.zeros_like(theta)
    if n == 0:
        return 1 - theta / np.pi + np.sin(2 * theta) / (2 * np.pi)
    return (np.sin((n + 2) * theta) / (n + 2) - np.sin(n * theta) / n) / np.pi


def energy_responses(x, order):
    theta = np.arccos(x)
    v = [filling_response(n, theta) for n in range(-1, order + 2)]
    return np.array([(v[n + 2] + v[n]) / 2 - x * v[n + 1]
                     for n in range(order + 1)])


def band_omega(energies, mu):
    total = np.concatenate([[0.0], np.cumsum(energies)])
    count = np.searchsorted(energies, mu)
    return 10 * (total[count] - mu * count) / len(energies)


def energy_at_filling(omega, mu, filling):
    return np.max(omega[None, :] + filling[:, None] * mu[None, :], axis=1)


def crossings(position, curve, floor=0.02):
    """Sign changes between lobes higher than floor times the peak."""
    kept = np.flatnonzero(np.abs(curve) > floor * np.abs(curve).max())
    found = []
    for p, q in zip(kept[:-1], kept[1:]):
        if curve[p] * curve[q] < 0:
            part = curve[p:q + 1]
            s = p + np.flatnonzero(part[:-1] * part[1:] <= 0)[0]
            weight = curve[s] / (curve[s] - curve[s + 1])
            found.append(position[s] + weight * (position[s+1] - position[s]))
    return found


def rms(values):
    return np.sqrt(np.mean(values ** 2))


# --- Test: hopping is the quadrupole interaction from derivatives of 1/r ---
xyz = sp.symbols('x y z', real=True)
inverse_r = 1 / sp.sqrt(sum(c ** 2 for c in xyz))
place = dict(zip(xyz, (1, 2, 2)))
fourth = np.zeros((3, 3, 3, 3))
for index in itertools.combinations_with_replacement(range(3), 4):
    derivative = sp.diff(inverse_r, *[xyz[i] for i in index])
    for permuted in set(itertools.permutations(index)):
        fourth[permuted] = float(derivative.subs(place))
multipole = np.einsum('aij,bkl,ijkl->ab', Q, Q, fourth)
block = hopping(BOND * np.array([[1.0, 2.0, 2.0]]))[0]
assert np.allclose(block, -T * multipole / 6, rtol=1e-9, atol=1e-13)
levels = np.linalg.eigvalsh(hopping(BOND * np.array([[1., 2., 2.]]) / 3)[0])
assert np.allclose(levels / T, [-6, -1, -1, 4, 4], atol=1e-10)

# --- Test: energy responses against quadrature and the node formula ---
for point in (-0.55, 0.3):
    trig = energy_responses(np.array([point]), 9)[:, 0]
    for n in range(10):
        direct = quad(lambda y: (y - point) * 2 / np.pi * np.sqrt(1 - y * y)
                      * eval_chebyu(n, y), -1, point, epsabs=1e-11)[0]
        assert abs(direct - trig[n]) < 1e-8
        if n >= 2:
            node_form = (-16 / np.pi * (1 - point ** 2) ** 2.5
                         * eval_gegenbauer(n - 2, 3, point)
                         / ((n - 1) * n * (n + 2) * (n + 3)))
            assert abs(direct - node_form) < 1e-8

# --- k-space reference ---
fcc_bands = band_energies(FCC, (48, 48, 48))
hcp_bands = band_energies(HCP, (40, 40, 24))
low = min(fcc_bands[0], hcp_bands[0])
high = max(fcc_bands[-1], hcp_bands[-1])
mid, half = (low + high) / 2, 1.02 * (high - low) / 2
filling = np.linspace(0.1, 9.9, 99)
mu = np.arange(low - 0.8, high + 0.8, 1e-3)


def reference_difference(hcp, fcc):
    return (energy_at_filling(band_omega(hcp, mu), mu, filling)
            - energy_at_filling(band_omega(fcc, mu), mu, filling))


delta_k = reference_difference(hcp_bands, fcc_bands)
peak = np.abs(delta_k).max()
occupied = int(round(0.7 * len(fcc_bands)))
direct_sum = 10 * fcc_bands[:occupied].sum() / len(fcc_bands)
legendre = energy_at_filling(band_omega(fcc_bands, mu), mu,
                             np.array([10 * occupied / len(fcc_bands)]))[0]
assert abs(direct_sum - legendre) < 1e-5

fcc_coarse = band_energies(FCC, (36, 36, 36))
hcp_coarse = band_energies(HCP, (30, 30, 18))
delta_coarse = reference_difference(hcp_coarse, fcc_coarse)
mesh_shift = np.abs(delta_coarse - delta_k).max()
assert mesh_shift < 0.1 * peak

# --- Real-space moments against Brillouin-zone sums ---
moments = {}
for name, crystal, bands in (('fcc', FCC, fcc_bands), ('hcp', HCP, hcp_bands)):
    ham = cluster_hamiltonian(crystal, HOPS)
    moments[name] = cluster_moments(ham, mid, half, HOPS)
    del ham
    check = band_moments(bands, mid, half, ORDER)
    assert np.allclose(moments[name], check, atol=1e-8)
difference = moments['hcp'] - moments['fcc']
assert np.abs(difference[:4]).max() < 1e-10

# --- Test: fourth-moment difference fixes an integral of the k-space curve ---
omega_gap = band_omega(hcp_bands, mu) - band_omega(fcc_bands, mu)
fourth_gap = 10 * half ** 4 * difference[4] / 16
integral = np.sum(omega_gap * (mu - mid) ** 2) * (mu[1] - mu[0])
assert abs(integral + fourth_gap / 12) < 1e-4

# --- Bond-order expansion at every order ---
x_grid = np.linspace(-1, 1, 8001)
g_grid = energy_responses(x_grid, ORDER)


def expansion_difference(s_hcp, s_fcc, width, order):
    g, level = g_grid[:order + 1], mid + width * x_grid
    energy = [energy_at_filling(10 * width * (s[:order + 1] @ g),
                                level, filling) for s in (s_hcp, s_fcc)]
    return energy[0] - energy[1]


orders = np.arange(4, ORDER + 1)
curves = {m: expansion_difference(moments['hcp'], moments['fcc'], half, m)
          for m in orders}
error = np.array([rms(curves[m] - delta_k) / rms(delta_k) for m in orders])
assert error[-1] < 0.2 and error[-1] < error[0]
for m in range(4, 11):
    gap = difference[4:m + 1] @ g_grid[4:m + 1]
    assert len(crossings(x_grid, gap, 1e-6)) <= m - 2


def settled(limit):
    """First order from which the relative error stays below limit."""
    above = np.flatnonzero(error >= limit)
    return orders[0] if len(above) == 0 else orders[above[-1] + 1]


# --- Test: truncated bond order gives the exact strain derivative ---
bond_order_level, x_fermi, step = 6, 0.2, 1e-4
g_fermi = energy_responses(np.array([x_fermi]), bond_order_level)[:, 0]
small = cluster_hamiltonian(HCP, 5)
plus, minus = (cluster_hamiltonian(HCP, 5, e) for e in (step, -step))
start = central_orbitals(small.shape[0])
current, previous = start, np.zeros_like(start)
bond_order = np.zeros_like(start)
for k in range(bond_order_level):
    weight = 2 * (k + 1) * g_fermi[k + 1::2].sum()
    bond_order += 2 * weight * current
    current, previous = (2 * (small @ current - mid * current) / half
                         - previous, current)
slope_bond = np.sum(bond_order * (plus @ start - minus @ start)) / (2 * step)
omega_pm = [10 * half * cluster_moments(h, mid, half, 3) @ g_fermi
            for h in (plus, minus)]
slope_direct = (omega_pm[0] - omega_pm[1]) / (2 * step)
assert abs(slope_bond - slope_direct) < 1e-5

# --- Window dependence and neglected effects ---
wide = 1.15 * half
wide_moments = [cluster_moments(cluster_hamiltonian(c, 4), mid, wide, 4)
                for c in (HCP, FCC)]
wide_error = [rms(expansion_difference(*wide_moments, wide, m) - delta_k)
              / rms(delta_k) for m in range(4, 9)]

long_bands = [band_energies(c, n, cutoff=2.05)
              for c, n in ((HCP, (30, 30, 18)), (FCC, (36, 36, 36)))]
reach = max(abs(b[[0, -1]]).max() for b in long_bands) + 0.5
mu_short = mu
mu = np.arange(-reach, reach, 1e-3)
delta_long = reference_difference(*long_bands)
mu = mu_short
eta = np.log(1.60 / IDEAL) / 1.5
squeezed = band_energies(HCP, (30, 30, 18), eta=eta)
axial_shift = reference_difference(squeezed, hcp_coarse)

kt = constants.k * 300 / constants.e
offset = np.arange(-390, 391) * 1e-3
kernel = 1 / np.cosh(offset / (2 * kt)) ** 2
kernel /= kernel.sum()
warm = [energy_at_filling(np.convolve(band_omega(b, mu), kernel, 'valid'),
                          mu[390:-390], filling)
        for b in (hcp_bands, fcc_bands)]
thermal_shift = np.abs(warm[0] - warm[1] - delta_k).max()

# --- Printed numbers ---
nodes = crossings(filling, delta_k)
omega_nodes = crossings(mu, omega_gap)
hartree = constants.physical_constants['Hartree energy in eV'][0]
print(f"dd-sigma, dd-pi, dd-delta (eV): {-6*T:.2f} {4*T:.2f} {-T:.2f}")
print(f"bond length (angstrom): {BOND:.2f}")
print(f"fcc band edges (eV): {fcc_bands[0]:.3f} {fcc_bands[-1]:.3f}")
print(f"hcp band edges (eV): {hcp_bands[0]:.3f} {hcp_bands[-1]:.3f}")
print(f"rms band width, fcc (eV): {fcc_bands.std():.4f}")
print(f"window centre, half-width (eV): {mid:.4f} {half:.4f}")
print(f"largest moment gap hcp-fcc, n<=3: {np.abs(difference[:4]).max():.1e}")
print("moment s_n: n, fcc, hcp, hcp-fcc")
for n in range(2, 9):
    print(f" {n} {moments['fcc'][n]:9.5f} {moments['hcp'][n]:9.5f}"
          f" {difference[n]:9.5f}")
print(f"fourth power-moment gap, 10 states (eV^4): {fourth_gap:.5f}")
print(f"-12 x integral of k-space curve (eV^4): {-12*integral:.5f}")
print("E_hcp-E_fcc (eV/atom): N, k-space, M=4, 5, 6, 8, 12, 32")
for n in range(1, 10):
    i = 10 * n - 1
    row = " ".join(f"{curves[m][i]:8.4f}" for m in (4, 5, 6, 8, 12, 32))
    print(f" {n} {delta_k[i]:8.4f} {row}")
where = filling[np.argmax(np.abs(delta_k))]
print(f"peak |difference|: {peak:.4f} eV = {peak/hartree:.6f} hartree,"
      f" at N = {where:.1f}")
print("k-space sign changes at N:", " ".join(f"{n:.2f}" for n in nodes))
print(f"sign changes in N, in mu (2% floor): {len(nodes)} {len(omega_nodes)}")
print(f"lowest order allowed by nodes in mu: {len(omega_nodes)+2}")
print("M, rms error/rms k-space, cosine similarity, sign match, sign changes")
strong = np.abs(delta_k) > 0.05 * peak
for m in (4, 5, 6, 7, 8, 9, 10, 12, 16, 24, 32):
    c = curves[m]
    cosine = c @ delta_k / np.sqrt((c @ c) * (delta_k @ delta_k))
    match = np.mean(np.sign(c[strong]) == np.sign(delta_k[strong]))
    print(f" {m:2d} {error[m-4]:7.3f} {cosine:7.3f} {match:6.2f}"
          f" {len(crossings(filling, c)):3d}")
print(f"order where error stays below 50%, 25%: {settled(.5)} {settled(.25)}")
print("error, 15% wider window, M=4..8:",
      " ".join(f"{e:.3f}" for e in wide_error))
print(f"strain slope at M=6, bond order (eV): {slope_bond:.6f}")
print(f"strain slope at M=6, direct (eV): {slope_direct:.6f}")
print(f"k-mesh shift of difference, max (eV): {mesh_shift:.6f}")
print(f"hopping to 2 bond lengths: max change"
      f" {np.abs(delta_long-delta_coarse).max():.4f} eV, sign changes"
      f" {len(crossings(filling, delta_long))}")
print(f"c/a 1.60 for {IDEAL:.3f}: max change {np.abs(axial_shift).max():.4f} eV")
print(f"temperature 300 K: max change {thermal_shift:.6f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
dd-sigma, dd-pi, dd-delta (eV): -0.90 0.60 -0.15
bond length (angstrom): 2.70
fcc band edges (eV): -4.645 3.222
hcp band edges (eV): -4.549 3.095
rms band width, fcc (eV): 1.9442
window centre, half-width (eV): -0.7117 4.0120
largest moment gap hcp-fcc, n<=3: 6.1e-16
moment s_n: n, fcc, hcp, hcp-fcc
 2   0.06526   0.06526   0.00000
 3   0.11657   0.11657   0.00000
 4  -0.16817  -0.17244  -0.00427
 5  -0.20671  -0.21465  -0.00794
 6  -0.06159  -0.14814  -0.08654
 7  -0.11010  -0.10847   0.00162
 8  -0.12105  -0.02797   0.09307
fourth power-moment gap, 10 states (eV^4): -0.69116
-12 x integral of k-space curve (eV^4): -0.69116
E_hcp-E_fcc (eV/atom): N, k-space, M=4, 5, 6, 8, 12, 32
 1  -0.0526   0.0029   0.0041  -0.0319  -0.0369  -0.0557  -0.0528
 2  -0.0561  -0.0003   0.0049  -0.0174  -0.0469  -0.0540  -0.0555
 3   0.0633  -0.0041   0.0012   0.0259   0.0312   0.0665   0.0636
 4   0.0502  -0.0050  -0.0057   0.0432   0.0710   0.0514   0.0509
 5  -0.0396  -0.0023  -0.0082  -0.0030  -0.0169  -0.0239  -0.0388
 6  -0.0364   0.0009  -0.0022  -0.0412  -0.0642  -0.0453  -0.0361
 7  -0.0307   0.0029   0.0032  -0.0216  -0.0144  -0.0240  -0.0313
 8   0.0269   0.0031   0.0056   0.0074   0.0260   0.0216   0.0269
 9   0.0200   0.0018   0.0046   0.0217   0.0232   0.0255   0.0207
peak |difference|: 0.0953 eV = 0.003502 hartree, at N = 1.5
k-space sign changes at N: 0.67 2.37 4.54 7.53
sign changes in N, in mu (2% floor): 4 4
lowest order allowed by nodes in mu: 6
M, rms error/rms k-space, cosine similarity, sign match, sign changes
  4   1.030  -0.442   0.46   2
  5   1.018  -0.119   0.54   3
  6   0.583   0.857   0.92   4
  7   0.568   0.871   0.93   4
  8   0.480   0.878   0.92   4
  9   0.397   0.918   0.94   4
 10   0.382   0.925   0.94   4
 12   0.184   0.983   0.98   4
 16   0.135   0.991   0.99   4
 24   0.050   0.999   0.99   4
 32   0.017   1.000   1.00   4
order where error stays below 50%, 25%: 8 11
error, 15% wider window, M=4..8: 1.013 1.007 0.820 0.817 0.520
strain slope at M=6, bond order (eV): -0.343819
strain slope at M=6, direct (eV): -0.343819
k-mesh shift of difference, max (eV): 0.000315
hopping to 2 bond lengths: max change 0.0570 eV, sign changes 6
c/a 1.60 for 1.633: max change 0.0189 eV
temperature 300 K: max change 0.000984 eV
ALL CHECKS PASSED
```
